# Counting Kramers partners is not spin: conservation and core polarisation

**Q.** In my two-component code every spinor $\phi_p$ has a partner $\bar\phi_p$ under time reversal. I read unbarred as $\alpha$ and barred as $\beta$. Then $M_K=\tfrac12(N_{\rm unbarred}-N_{\rm barred})$ replaces $M_S$, and a Kramers-restricted open-shell determinant is the relativistic ROHF: spin pure, and good for spin properties. Time reversal is a symmetry of the Hamiltonian, so what could be wrong?

**A.** Look at what the symmetry delivers. For one electron $K=-i\sigma_yK_0$, with $K_0$ complex conjugation, so $K\alpha=\beta$, $K\beta=-\alpha$ and $K^2=-1$. I write $\bar\phi=K\phi$, so $K\bar\phi=-\phi$. $K$ is antiunitary: $\langle Ka|Kb\rangle=\langle b|a\rangle$. For a Hermitian time-even operator, $Kh=hK$, this gives

$$\langle\bar q|hp\rangle=\langle Khp|K\bar q\rangle=\langle h\bar p|{-q}\rangle=-\langle\bar p|h|q\rangle .$$

The first step is antiunitarity, the second uses $Kh=hK$ and $K\bar q=-q$, the third hermiticity. For $p=q$ the element equals its negative and vanishes. With $h=1$, and for the $N$-electron operator with $K^2=(-1)^N$, this is Kramers' theorem: for odd $N$, $K\Psi$ is orthogonal to $\Psi$ and has the same energy. For $p\ne q$ the relation makes the barred-unbarred block antisymmetric and does not make it zero.

Your counter is the one-body operator $M_K=\sum_i\tilde s_z(i)$ with $\tilde s_z=\tfrac12\sum_p(|p\rangle\langle p|-|\bar p\rangle\langle\bar p|)$. Determinants of the labelled spinors are its eigenstates, so $[M_K,H]_{IJ}=(M_I-M_J)H_{IJ}$. Conservation needs $H_{IJ}=0$ whenever the counts differ, which the relation above does not supply. The operator is also not unique. In any pair, $p'=ap+b\bar p$ with $|a|^2+|b|^2=1$ has the partner $Kp'=a^*\bar p-b^*p$, since $K$ conjugates coefficients, and $(p',Kp')$ is an equally valid labelling. Each pair has its own SU(2) freedom. Without spin-orbit coupling one choice stands out, real orbitals times $\alpha$ and $\beta$, for which $\tilde s_z=s_z$ and a spin-free $H$ commutes with $M_K$.

**Q.** I use eigenspinors of the one-electron operator, so that block is diagonal. The repulsion $1/r_{12}$ contains no spin and cannot flip a partner.

**A.** It cannot flip a spin, but the eigenspinors mix spins. Take one $p$ shell with a common radial function, $H=\zeta\sum_i\mathbf l_i\cdot\mathbf s_i+g$, where $g=F^2P_2(\cos\gamma_{12})$ for each pair. The Slater $F^0$ term is a constant at fixed $N$ and is dropped. With real orbitals $\sqrt{3/4\pi}\,n_a$, where $\mathbf n$ is the unit vector, the kernel $P_2$ projects on the $l=2$ part $n_an_b-\delta_{ab}/3$ with factor $1/5$. The sphere average $\langle n_an_bn_cn_d\rangle=(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc})/15$ then gives

$$(ab|cd)=\tfrac95F^2\Big[\langle n_an_bn_cn_d\rangle-\tfrac19\delta_{ab}\delta_{cd}\Big]=\tfrac{F^2}{25}\big[3\delta_{ac}\delta_{bd}+3\delta_{ad}\delta_{bc}-2\delta_{ab}\delta_{cd}\big].$$

In units of $F^2/25$, $(xx|xx)=4$, $(xx|yy)=-2$ and $(xy|xy)=3$. The $p^2$ terms follow: $E_P=-2-3=-5$ for the triplet $xy$, $E_D=-2+3=1$ for the singlet $xy$, and $E_S=4+2\cdot3=10$ for $xx+yy+zz$.

The spinors have $\mathbf l\cdot\mathbf s=\tfrac12$ for $j=\tfrac32$ and $-1$ for $j=\tfrac12$. With $m_l$ and spin written out, $p_{3/2}(\tfrac32)=1\alpha$, $p_{3/2}(\tfrac12)=\sqrt{2/3}\,0\alpha+\sqrt{1/3}\,1\beta$ (apply $j_-$ and divide by $\sqrt3$), and the orthogonal combination is $p_{1/2}(\tfrac12)=-\sqrt{1/3}\,0\alpha+\sqrt{2/3}\,1\beta$. At $M=2$ the determinant $|1\alpha\,0\alpha|$ is $^3P_2$ and $|1\alpha\,1\beta|$ is $^1D_2$. The two $J=2$ states are therefore

$$|A\rangle=|(\tfrac32)^2\rangle=\sqrt{\tfrac23}\,{}^3P_2+\sqrt{\tfrac13}\,{}^1D_2,\qquad |B\rangle=|\tfrac32\tfrac12\rangle=-\sqrt{\tfrac13}\,{}^3P_2+\sqrt{\tfrac23}\,{}^1D_2 ,$$

with $H_{11}=\zeta+\tfrac23E_P+\tfrac13E_D$, $H_{22}=-\tfrac12\zeta+\tfrac13E_P+\tfrac23E_D$ and $H_{12}=\tfrac{\sqrt2}{3}(E_D-E_P)=2\sqrt2F^2/25$. These hold for every $M$, because $H$ commutes with $\mathbf J$.

Now take $M=-1$. In $(\tfrac32)^2$ there is one determinant, $d_1=|p_{3/2}(\tfrac12)p_{3/2}(-\tfrac32)|$, and it is $|A\rangle$, since the six states of that configuration form $J=2$ and $J=0$. The mixed configuration has $d_2=|p_{1/2}(-\tfrac12)p_{3/2}(-\tfrac12)|$ and $d_3=|p_{1/2}(\tfrac12)p_{3/2}(-\tfrac32)|$. Applying $J_+$ to the $M=-2$ determinant gives $d_3+\sqrt3\,d_2$, of norm 2, so $|B\rangle=\tfrac{\sqrt3}{2}d_2+\tfrac12d_3$. The rest of $d_2$ is $J=1$, which $g$ does not couple to $J=2$. Hence

$$|\langle d_1|g|d_2\rangle|=\tfrac{\sqrt3}{2}\cdot\tfrac{2\sqrt2}{25}F^2=\tfrac{\sqrt6}{25}F^2 .$$

Call unbarred the spinors with $m=\tfrac12,-\tfrac32$ (alternating labelling). Then $d_1$ and $d_3$ have $M_K=+1$ and $d_2$ has $-1$. Call unbarred those with $m>0$. Then $d_1$ and $d_3$ have $0$ and $d_2$ has $-1$. One Coulomb element changes the count by two or by one, depending on the naming.

**Q.** How large is this?

**A.** Take round parameters $\zeta=1$ eV and $F^2=4$ eV. Then $E_P=-0.8$, $E_D=0.16$, $E_S=1.6$ eV and the element is $0.3919$ eV. The matrix has $H_{11}=1-0.5333+0.0533=0.52$, $H_{22}=-0.5-0.2667+0.1067=-0.66$ and $H_{12}=0.45255$ eV. The lower root is $-0.07-\sqrt{0.59^2+0.45255^2}=-0.81357$ eV. For the state $a|A\rangle+b|B\rangle$ the first row gives $a/b=-0.45255/(0.52+0.81357)$, so $b^2=0.89673$. The weight of $d_2$ is $\tfrac34b^2=0.67255$. This eigenstate is 67% $M_K=-1$, and the other 33% is $M_K=+1$ or $0$ according to the labelling. Its $\langle S^2\rangle=1.309$ lies between singlet and triplet. Diagonalisation in Fock space with integrals from angular quadrature reproduces the element, the root and the weight (numerical check below).

**Q.** I tried $p^3$. The ground level with $M=\tfrac32$ has a sharp $M_K$.

**A.** It does, by counting. Only two spinors have $m=+\tfrac12$, so every $p^3$ determinant with $M=\tfrac32$ holds $m=\tfrac32$, one $+\tfrac12$ and one $-\tfrac12$. The last two cancel in $M_K$, which leaves $+\tfrac12$ in the $m>0$ labelling and $-\tfrac12$ in the alternating one. For $M=\tfrac12$ the patterns $(\tfrac32,-\tfrac32,\tfrac12)$ and $(\tfrac12,\tfrac12,-\tfrac12)$ have $M_K=\tfrac12$ in both, but $(\tfrac32,-\tfrac12,-\tfrac12)$ has $-\tfrac12$ or $-\tfrac32$. In the same $J=\tfrac32$ level at $-2.855$ eV that pattern has weight 0.150. The Frobenius norm of $[M_K,H]$ on $p^3$ is 2.715 eV (alternating) and 1.358 eV ($m>0$). It keeps these values at $\zeta=0$, because $\mathbf l\cdot\mathbf s$ is diagonal in these spinors and the whole commutator comes from $g$, and it vanishes at $F^2=0$. The spin labelling is the reverse case: it commutes with $g$ and has norm 3.464 eV from the spin-orbit term.

**Q.** Then some cleverer labelling may suit both terms.

**A.** Within the model all labellings can be examined at once. Any counter is a one-body operator $Q=\sum_{pq}q_{pq}a_p^\dagger a_q$ with $q$ time-odd and $q^2=\tfrac14$. The condition $[Q,H]=0$ is linear in the 36 numbers $q_{pq}$, and the dimension of its solution space is the number of zero singular values. For $p^2$ it is 7 at $\zeta=0$, matching $N$, $\mathbf L$, $\mathbf S$, and 20 at $F^2=0$, matching the $2^2+4^2$ operators that act inside each $j$ shell. With both terms present it is 4, for $p^2$ and for $p^3$. Since $N$ and the three components of $\mathbf J$ commute with $H$, they exhaust it. $N$ is time-even, so a conserved time-odd $q$ is $\mathbf u\cdot\mathbf j$ with a real vector $\mathbf u$. Its eigenvalues are $\pm\tfrac12|\mathbf u|$ and $\pm\tfrac32|\mathbf u|$, and no $|\mathbf u|$ makes all of them $\pm\tfrac12$. For $p^2$ and $p^3$, at these parameters, no labelling gives a conserved $M_K$. For $p^1$ and $p^5$ the repulsion is zero or a constant, and both $jj$ labellings give a conserved one.

With a low-symmetry field (elements $xx,yy,zz,xy,xz,yz=0.3,-0.5,0.2,0.1,0.2,0.15$ eV) the dimension on $p^3$ drops to 1, and $N$ alone survives. The spectrum is eight doublets and one quartet at $-0.96$ eV $=-6F^2/25$. The quartet arises because the one-body part is found to vanish within the fourteen $^4S$ and $^2D$ states, and it maps the ten $^2D$ states with rank 6, which leaves four untouched. An added repulsion $\delta U\,n_{x\alpha}n_{x\beta}$ with $\delta U=0.5$ eV gives ten distinct doublets, the closest 0.090 eV apart, and the dimension stays 1. Kramers degeneracy persists with no conserved one-body time-odd operator.

Squares are two-body operators and lie outside this argument. With $\tilde s_+=\sum_p|p\rangle\langle\bar p|$ one can build $\tilde S^2$ and $\tilde S_y^2$. Over 40 random rotations inside the three $jj$ pairs the smallest commutator norms on $p^3$ were 2.16, 3.74 and 1.32 eV for $\tilde S_z$, $\tilde S^2$ and $\tilde S_y^2$. These sampled values are not the minima over all rotations, and a square can be conserved. In the $m>0$ labelling $M_K=\pm\tfrac32$ occurs on $p^3$ only in the single determinants with $M=\pm\tfrac52$, so $M_K^2$ commutes with $H$ there. The rotation $p'=(p+i\bar p)/\sqrt2$ of every pair in that labelling turns $\tilde S_y^2$ into this $M_K^2$, and its commutator vanishes.

**Q.** Leave conservation aside. In an alkali atom every core pair is closed and one $s$ electron is open. That determinant must have $S=\tfrac12$.

**A.** Let $D$ be the projector on the occupied spinors in an orthonormal basis. A one-body operator acts as $\hat B\Phi=\mathrm{tr}(BD)\Phi+\sum_{ai}B_{ai}\Phi_i^a$, with $i$ occupied and $a$ empty. The excited determinants are orthonormal, so $\langle\hat B^2\rangle=(\mathrm{tr}BD)^2+\mathrm{tr}[B(1-D)BD]$ for Hermitian $B$. Summing over $B=s_k$ with $\sum_ks_k^2=\tfrac34$,

$$\langle S^2\rangle=\tfrac34N+\sum_k\big[(\mathrm{tr}\,s_kD)^2-\mathrm{tr}\,s_kDs_kD\big].$$

Assume a spherical core, which is self-consistent here because the time-even density of an $s_{1/2}$ pair is spherical. $D$ and $s_k$ conserve parity. The $s$ part is a set of radial functions times both spins plus one open orbital, and it contributes $\tfrac34$. The $p$ part is $D_p=\rho_{1/2}\otimes P_{1/2}+\rho_{3/2}\otimes P_{3/2}$, where $\rho_j$ projects on the $n_p$ occupied radial functions and $P_j$ on the angular-spin states. It is time-even, so $\mathrm{tr}\,s_kD_p=0$. Define $w_{jj'}=\sum_k\mathrm{tr}(s_kP_js_kP_{j'})$. Inside one $j$ the projection theorem gives $\mathbf s\to g_j\mathbf j$ with $g_j=(\tfrac34+\mathbf l\cdot\mathbf s)/j(j+1)$, which is $-\tfrac13$ for $j=\tfrac12$ and $+\tfrac13$ for $j=\tfrac32$. Then $w_{jj}=g_j^2\,j(j+1)(2j+1)$ equals $\tfrac16$ and $\tfrac53$. All four weights add to $6\cdot\tfrac34=\tfrac92$, so the two cross weights add to $\tfrac83$. With $\mathrm{tr}\rho_j^2=n_p$,

$$\langle S^2\rangle-\tfrac34=\tfrac92n_p-\big(\tfrac16+\tfrac53\big)n_p-\tfrac83\mathrm{tr}\,\rho_{1/2}\rho_{3/2}=\tfrac83\Big(n_p-\sum_{nn'}|\langle R_{n,1/2}|R_{n',3/2}\rangle|^2\Big).$$

The excess vanishes when the two radial spaces coincide, as they do without spin-orbit coupling.

The example is potassium, $4s\,^2S_{1/2}$, with the one-electron X2C Hamiltonian, a point nucleus and an even-tempered basis of 24 $s$ functions from 0.008 and 14 $p$ functions from 0.03 bohr$^{-2}$, ratio 2.5. Repulsion, spin operators and the LDA density are not picture-change transformed. Correlation, two-electron spin-orbit and Breit terms, $d$ functions and nuclear size are left out, so the spin-orbit term is unscreened. Kramers-restricted (KR) Hartree–Fock has $n_p=2$ and an overlap loss of $1.134\times10^{-4}$, and $\tfrac83\times1.134\times10^{-4}=3.02\times10^{-4}$ agrees with the direct trace. With the spin-orbit part of $h$ removed the excess falls to rounding level, and the energy, $-601.460986\ E_h$, matches an independent ROHF calculation.

**Q.** That is a small number. For a hyperfine constant I would still trust the restricted solution: it is variationally converged.

**A.** Two separate facts matter. Write $\bar M=KMK^{-1}$. In a basis of real functions times spin, $\bar M=\Theta M^*\Theta^T$ with $\Theta$ the real orthogonal matrix of $-i\sigma_y$, so $\mathrm{tr}\,\bar M=(\mathrm{tr}M)^*$. For a time-odd Hermitian $O$ and the time-even core projector $P_c$, the bar of $OP_c$ is $-OP_c$, so $(\mathrm{tr}\,OP_c)^*=-\mathrm{tr}\,OP_c$. The trace of a product of two Hermitian matrices is real, hence $\mathrm{tr}\,OP_c=0$. Closed pairs contribute nothing to a magnetisation or a hyperfine field, however well their shapes are optimised.

The second fact is what convergence means. Take $D=P_c+|o\rangle\langle o|$ with one open spinor $o$, let $P_v$ project on everything outside the core and the pair $o,\bar o$, and split the Fock or Kohn–Sham matrix $F=\partial E/\partial D$ as $F_{e,o}=\tfrac12(F\pm\bar F)$. Rotate, $D(\lambda)=e^{-\lambda X}De^{\lambda X}$, with $X$ anti-Hermitian. Its occupied-occupied and empty-empty blocks commute with $D$, so only $\kappa=(1-D)XD$ acts. Then $dD/d\lambda=DX-XD=-\kappa^\dagger-\kappa$ and

$$dE/d\lambda=\mathrm{tr}(F\,dD/d\lambda)=-2\,\mathrm{Re}\,\mathrm{tr}\,\kappa^\dagger F .$$

The restriction admits time-even $X$ only. Take the blocks in turn. Core to virtual: $\kappa$ is itself even, so $\kappa^\dagger F_o$ is odd and the real part of its trace vanishes by the argument above. The condition is $P_vF_eP_c=0$. Core to $\bar o$: the time-reversed partner of this rotation mixes the core with $o$, both occupied, and does nothing, so the block is free and $\langle\bar o|FP_c=0$. Open to virtual: the partner mixes $\bar o$ with virtuals, both empty, so $P_vF|o\rangle=0$. For $o\to\bar o$ in Hartree–Fock, the time-even parts have no $\bar oo$ element by the first relation I wrote, and the Coulomb and exchange terms of $o$ cancel, $(\bar oo|oo)-(\bar oo|oo)=0$. In the Kohn–Sham atom $J_z$ symmetry removes this element. With $\Sigma=|o\rangle\langle o|-|\bar o\rangle\langle\bar o|$ the three conditions are the off-diagonal blocks of the time-even operator $F_e+[(P_v-P_c)F_o\Sigma+\text{h.c.}]$. On $o$ the virtual block reads $F_e+F_o=F$. On $\bar o$ the core block reads $F_e-F_o(-1)=F$.

Nothing constrains $P_vF_oP_c$. In Hartree–Fock the odd part of $D$ is $\Sigma/2$. It carries no charge density, so only exchange remains:

$$\langle a|F_o|i\rangle=-\tfrac12\big[(ao|oi)-(a\bar o|\bar oi)\big].$$

Without spin-orbit coupling and with $o$ of spin $\alpha$ this is $-\tfrac12(ao|oi)$ for $\alpha$ core orbitals and the opposite for $\beta$. In noncollinear LDA, $\rho_\pm=\tfrac12(\rho\pm|\mathbf m|)$, and differentiating $|\mathbf m|$ gives $\delta|\mathbf m|=\hat{\mathbf m}\cdot\delta\mathbf m$. The potential is $\tfrac12(v_++v_-)+\mathbf B_{xc}\cdot\boldsymbol\sigma$ with $\mathbf B_{xc}=\tfrac12(v_+-v_-)\hat{\mathbf m}$, and the second term is $F_o$. For exchange only, $v_\pm=-(6\rho_\pm/\pi)^{1/3}$.

Along the time-odd direction $\kappa=P_vF_oP_c/\|P_vF_oP_c\|$ the slope is $-2\|P_vF_oP_c\|$. For potassium the norm is $0.00944\ E_h$ in Hartree–Fock, and a central difference of the energy gives $-0.01887\ E_h$, as the formula does. In exchange-only LDA the values are $0.01205$ and $-0.02410\ E_h$. The KR determinant is not a stationary point among general determinants. Releasing the pairing (KU) lowers the energy by $86\ \mu E_h$ in Hartree–Fock and $178\ \mu E_h$ in LDA, and $J_z=\tfrac12$ is kept.

**Q.** That is under a millionth of the total energy. Does it show in the property?

**A.** From here on write the change of the density as $\delta D=\kappa+\kappa^\dagger$, the opposite sign to the rotation above. The energy is the linear term $2\,\mathrm{Re}\,\mathrm{tr}\,\kappa^\dagger F$ plus a term quadratic in $\kappa$. At the minimum $\kappa$ is linear in the small block $P_vF_oP_c$ and the energy change is half the linear term, so the gain is second order in that block. A time-odd property changes in first order, by $2\,\mathrm{Re}\,\mathrm{tr}\,O\kappa$. In atomic units the electron couples through $c\,\boldsymbol\alpha\cdot\mathbf A$ to $\mathbf A=\boldsymbol\mu\times\mathbf r/(c^2r^3)$ with $\boldsymbol\mu=g_I\mu_N\mathbf I$ and $\mu_N=2.723\times10^{-4}$. Since $\boldsymbol\alpha\cdot(\hat{\mathbf z}\times\mathbf r)=(\mathbf r\times\boldsymbol\alpha)_z$, matching the coefficient of $I_z$ in $A\,\mathbf I\cdot\mathbf J$ gives

$$A/g_I=\frac{\mu_N}{c\,m_J}\Big\langle\frac{(\mathbf r\times\boldsymbol\alpha)_z}{r^3}\Big\rangle .$$

This operator is evaluated with the large and small components that X2C assigns to each spinor. A check comes from the Dirac $1s$ state, with large component $(G/r)\chi$ and small component $i(f/r)\,\boldsymbol\sigma\cdot\mathbf n\,\chi$, where $G,f=C\sqrt{1\pm\gamma}\,r^\gamma e^{-Zr}$ and $\gamma=\sqrt{1-Z^2/c^2}$. The product $(\boldsymbol\sigma\cdot(\hat{\mathbf z}\times\mathbf n))(\boldsymbol\sigma\cdot\mathbf n)=i\boldsymbol\sigma\cdot(\mathbf nn_z-\hat{\mathbf z})$ averages to $-\tfrac23i\sigma_z$, so for spin up the expectation value is $2\cdot i\cdot(-\tfrac23i)\int Gf\,r^{-2}dr=\tfrac43\int Gf\,r^{-2}dr$. Normalisation is $2C^2\Gamma(2\gamma+1)/(2Z)^{2\gamma+1}=1$. The integral is $C^2(Z/c)\Gamma(2\gamma-1)/(2Z)^{2\gamma-1}=Z^3/[c\gamma(2\gamma-1)]$, using $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$. With $m_J=\tfrac12$, $A/g_I=\tfrac83\mu_NZ^3/[c^2\gamma(2\gamma-1)]=1.797\times10^6$ MHz for $Z=19$. The basis gives $1.790\times10^6$ MHz, 0.4% below that value.

For the atom, KR Hartree–Fock gives $A/g_I=578$ MHz, all of it from the open spinor, and KU gives 710 MHz. The difference, 132.2 MHz, is 22.9% of the KR value.

To locate its source, linearise the condition $F_{ai}=0$. Diagonalise $F$ within the occupied and within the empty space, and let $i\to i+\sum_a\kappa_{ai}a$ and $a\to a-\sum_i\kappa_{ai}^*i$. To first order the new element is $F_{ai}+\varepsilon_a\kappa_{ai}-\kappa_{ai}\varepsilon_i+G[\delta D]_{ai}$, where $G$ is the Coulomb-minus-exchange map and $\delta D=\kappa+\kappa^\dagger$. Products of $\kappa$ with $F_{ai}$ are second order and are dropped. Setting the element to zero,

$$\kappa_{ai}=-\frac{F_{ai}+G[\delta D]_{ai}}{\varepsilon_a-\varepsilon_i}.$$

At the KR solution the source $F_{ai}$ is the block $P_vF_oP_c$ alone. Without $G$ the step gives 108.6 MHz. Iterated, it gives $130.98-1.06+2.23=132.15$ MHz from the core-virtual, core-$\bar o$ and $o$-virtual blocks, against 132.21 MHz self-consistently. The core-virtual block supplies $130.98/132.15=99\%$ of the step. This is core polarisation: partners in the core respond oppositely to $F_o$ and stop cancelling.

**Q.** Is this a relativistic effect, and does the functional behave the same way?

**A.** The energy gain is not a spin-orbit effect here. With the spin-orbit part removed, KR and KU reproduce independent ROHF and UHF energies, $-601.460986$ and $-601.461072\ E_h$, again $86\ \mu E_h$ apart. What spin-orbit coupling changes is the reading of $\langle S^2\rangle$. The excess over $\tfrac34$ is $2.06\times10^{-4}$ from polarisation alone, $3.02\times10^{-4}$ from spin-orbit coupling alone and $5.11\times10^{-4}$ with both, close to the sum $5.09\times10^{-4}$. The larger part is present in the restricted determinant, so in this calculation the KU excess does not measure the breaking of the pairs.

The LDA result differs. The gradient and the energy gain exceed the Hartree–Fock ones, and $\langle S^2\rangle-\tfrac34$ rises from $3.26\times10^{-4}$ to $8.26\times10^{-4}$, yet $A/g_I$ moves from 833.5 to 829.0 MHz, a change of $-4.5$ MHz or $-0.5\%$ of the KR value. The pairs are broken, but the net effect on this operator is small and negative. My conjecture, not tested, is that contributions of different shells nearly cancel under the local $\mathbf B_{xc}$. A nonzero $P_vF_oP_c$ fixes neither the size nor the sign of $\mathrm{tr}\,O\kappa$. Neither level includes correlation, and neither number is a prediction of the measured constant.

**Q.** So I must give up Kramers-paired spinors for open shells?

**A.** Within one determinant, yes, if the core is to carry a time-odd density, because $\mathrm{tr}\,OP_c=0$ for any paired core. As a basis, paired spinors remain usable. The Slater–Condon rule gives $\langle\Phi_i^a|H|\Phi\rangle=F_{ai}$, so the block $P_vF_oP_c$ couples the KR determinant to core-excited determinants built from the same paired spinors. The state $\Phi+\sum\kappa_{ai}\Phi_i^a$ changes $\langle O\rangle$ by $2\,\mathrm{Re}\sum\kappa_{ai}O_{ia}$, the same first-order expression in $\kappa$ as for the orbital rotation. The amplitudes differ: with single excitations alone, the equation for $\kappa$ contains $G[\kappa]$ in place of $G[\kappa+\kappa^\dagger]$, so such an expansion does not in general reproduce the KU shift. A configuration expansion or a response calculation on KR spinors can therefore contain the polarisation, provided it admits time-odd core excitations. By the $p^2$ element, such an expansion cannot in general be confined to one value of $M_K$ when $\zeta$ and $F^2$ are both appreciable. Many individual states are sharp all the same: with definite $M$ and the parameters above, 9 of the 15 $p^2$ states and 12 of the 20 $p^3$ states have a single $M_K$ in both $jj$ labellings, among them the $p^3$, $M=\tfrac32$ one above.

## Output of the numerical check

Computed output:

```
model: zeta = 1.0 eV, F2 = 4.0 eV, dU = 0.5 eV
p2 terms 3P,1D,1S (eV): [-0.8   0.16  1.6 ]
one-electron j_z eigenvalues: [-0.5  0.5 -1.5 -0.5  0.5  1.5]
M_K-changing Coulomb element = 0.391918 eV
jj J=2 matrix H11,H22,H12 (eV): [ 0.52    -0.66     0.45255]
p2 lowest J=2: E = -0.81357 eV, b^2 = 0.89673, <S^2> = 1.30932
p3 ground J=3/2: E = -2.85539 eV, <S^2> = 3.09459
alternating: M_K of the two determinants +1.0 -1.0
  weights p2 J=2 M=-1: {-1.0: 0.67255, 0.0: 0.0, 1.0: 0.32745}
  weights p3 M=3/2: {-1.5: 0.0, -0.5: 1.0, 0.5: 0.0, 1.5: 0.0}
  weights p3 M=1/2: {-1.5: 0.15037, -0.5: 0.0, 0.5: 0.84963, 1.5: 0.0}
  |[M_K,H]| p3: full, zeta=0, F2=0 (eV): [2.7153 2.7153 0.    ]
m>0: M_K of the two determinants +0.0 -1.0
  weights p2 J=2 M=-1: {-1.0: 0.67255, 0.0: 0.32745, 1.0: 0.0}
  weights p3 M=3/2: {-1.5: 0.0, -0.5: 0.0, 0.5: 1.0, 1.5: 0.0}
  weights p3 M=1/2: {-1.5: 0.0, -0.5: 0.15037, 0.5: 0.84963, 1.5: 0.0}
  |[M_K,H]| p3: full, zeta=0, F2=0 (eV): [1.3576 1.3576 0.    ]
spin labelling |[M_K,H]| p3 = 3.4641 eV
40 random labellings, min |[.,H]| Sz~,S~^2,Sy~^2 (eV): [2.16 3.74 1.32]
field xx,yy,zz,xy,xz,yz (eV): [ 0.3  -0.5   0.2   0.1   0.2   0.15]
conserved one-body dims (zeta=0, F2=0, p2, p3, +field, +dU): [7, 20, 4, 4, 1, 1]
p3+field: rank on 2D = 6; 4 states at -0.9600 eV; 8 doublets
p3+field+dU: 10 doublets, smallest gap 0.0898 eV
K atom: 24s from 0.008, 14p from 0.03 bohr^-2, ratio 2.5; c = 137.035999, muN = 2.723085e-04 au
bare nucleus 2p splitting: basis 0.21941, Dirac 0.21951 Eh
bare 1s A/g_I: basis 1.78996e+06, Dirac 1.79685e+06 MHz
HF: E_KR = -601.464093 Eh, E_KU = -601.464179 Eh, difference = -86.0 microEh
HF: radial overlap loss = 1.1338e-04; <S^2>-3/4: KR 3.0235e-04, KU 5.1056e-04
HF: |Pv Fo Pc| = 0.00944 Eh; dE/dlambda: diff -0.01887, formula -0.01887 Eh
HF: A/g_I KR = 577.84 MHz (core 0.000), KU = 710.06 MHz
HF: KU-KR = 132.21 MHz = 22.9 % of KR
HF: uncoupled step 108.64 MHz, Newton step 132.15 MHz
HF: Newton blocks core-virt, core-obar, o-virt (MHz): [130.98  -1.06   2.23]
no spin-orbit: E_KR=ROHF -601.460986 Eh, E_KU=UHF -601.461072 Eh
no spin-orbit: <S^2>-3/4: KR 1.2e-13, KU 2.0628e-04
LDA-x: E_KR = -598.997868 Eh, E_KU = -598.998046 Eh, difference = -178.4 microEh
LDA-x: radial overlap loss = 1.2223e-04; <S^2>-3/4: KR 3.2594e-04, KU 8.2640e-04
LDA-x: |Pv Fo Pc| = 0.01205 Eh; dE/dlambda: diff -0.02410, formula -0.02410 Eh
LDA-x: A/g_I KR = 833.48 MHz (core 0.000), KU = 828.96 MHz
LDA-x: KU-KR = -4.52 MHz = -0.5 % of KR
done: every assertion held
```
